# One dispersionless phonon leaves electron energy ladders out of mutual equilibrium: verification in Python

```python
"""
Result under test: nondegenerate electrons that exchange energy only with one
dispersionless phonon of energy hw, held at temperature T, have the stationary
distributions f = exp(-E/kT) g(E), g any positive function of period hw.
Populations of different ladders E = offset + n*hw never mix.
Symbols: E electron energy (meV), N Bose occupation, h = f/exp(-E/kT),
p electrons per energy bin, q phonon wave number, k electron wave number.
The example is the Gamma valley of GaAs with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, null_space, subspace_angles

rng = np.random.default_rng(4)
e, hbar, eps0 = sc.e, sc.hbar, sc.epsilon_0
meV = 1e-3 * e
T = 300.0
kT = sc.k * T / meV
hw = 36.0
mass_ratio, eps_inf, eps_static = 0.067, 10.9, 12.9
m = mass_ratio * sc.m_e
omega = hw * meV / hbar
polar = 1 / eps_inf - 1 / eps_static


def bose(energy):
    return 1 / np.expm1(energy / kT)


def wave_number(E):
    return np.sqrt(2 * m * E * meV) / hbar


N = bose(hw)

# ---------- general k-space model: random directions, 1/q^2 coupling ----------
shell_energies = 4.0 + 9.0 * np.arange(20)
directions = rng.normal(size=(20, 6, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
kvec = (np.sqrt(shell_energies)[:, None, None] * directions).reshape(-1, 3)
Ek = np.sum(kvec**2, axis=1)
q2 = np.sum((kvec[:, None] - kvec[None])**2, axis=2)
np.fill_diagonal(q2, 1.0)


def collision_matrix(phonon_energies):
    """Element [i, j] is the rate j -> i; columns sum to zero."""
    gain = Ek[:, None] - Ek[None, :]
    rates = np.zeros_like(gain)
    for quantum in phonon_energies:
        rates += (np.abs(gain - quantum) < 1e-6) * bose(quantum) * hw / q2
        rates += (np.abs(gain + quantum) < 1e-6) * (bose(quantum) + 1) * hw / q2
    return rates - np.diag(rates.sum(axis=0))


L = collision_matrix([hw])
boltz = np.exp(-Ek / kT)
kernel = null_space(L, rcond=1e-11)
offset_class = np.rint((Ek % hw - 4.0) / 9.0).astype(int)
family = np.array([boltz * (offset_class == c) for c in range(4)]).T
assert kernel.shape[1] == 4
assert np.max(subspace_angles(kernel, family)) < 1e-7
null_18 = null_space(collision_matrix([hw, 18.0]), rcond=1e-11).shape[1]
null_27 = null_space(collision_matrix([hw, 27.0]), rcond=1e-11).shape[1]
assert (null_18, null_27) == (2, 1)

# decay law of F = sum p^2/p_eq, by finite difference of the true evolution
h = rng.uniform(0.2, 2.0, len(Ek))
dt_small = 1e-4


def F_after(t):
    return np.sum((expm(L * t) @ (boltz * h))**2 / boltz)


slope = (F_after(dt_small) - F_after(-dt_small)) / (2 * dt_small)
flow = L * boltz[None, :]
np.fill_diagonal(flow, 0.0)
slope_formula = -np.sum(flow * (h[:, None] - h[None, :])**2)
assert slope_formula < 0 and abs(slope / slope_formula - 1) < 1e-4

# Pauli blocking: f/(1-f) = exp(-E/kT) g(E)
S = L - np.diag(np.diag(L))


def blocked_change(f):
    arriving = (1 - f) * (S @ f)
    leaving = f * (S.T @ (1 - f))
    return np.max(np.abs(arriving - leaving)) / np.max(leaving)


g_k = 1.0 + 0.7 * np.cos(2 * np.pi * Ek / hw)
odds = boltz * g_k
blocked_residual = blocked_change(odds / (1 + odds))
unblocked_residual = blocked_change(0.5 * odds)
assert blocked_residual < 1e-11 and unblocked_residual > 1e-2

# ---------- scattering rates of the example ----------


def lo_rate(E_from, E_to):
    """Polar optical rate without the factor N or N+1, in 1/s."""
    k1, k2 = wave_number(E_from), wave_number(E_to)
    front = e**2 * omega * m * polar / (4 * np.pi * eps0 * hbar**2 * k1)
    return front * np.log((k1 + k2) / np.abs(k1 - k2))


def golden_rule(volume_M2, E_from, E_to):
    """Sum over final k with a narrow Gaussian in place of the delta."""
    width = 0.2
    kf = np.linspace(wave_number(E_to - 8 * width),
                     wave_number(E_to + 8 * width), 801)
    Ef = (hbar * kf)**2 / (2 * m) / meV
    delta = np.exp(-(Ef - E_to)**2 / (2 * width**2))
    delta /= np.sqrt(2 * np.pi) * width * meV
    c, weight = np.polynomial.legendre.leggauss(80)
    k1 = wave_number(E_from)
    qq = k1**2 + kf[:, None]**2 - 2 * k1 * kf[:, None] * c
    angular = (volume_M2(qq) * weight).sum(axis=1)
    integrand = kf**2 * delta * angular
    total = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(kf))
    return 2 * np.pi / hbar * total / (4 * np.pi**2)


def frohlich(qq):
    return e**2 * hbar * omega * polar / (2 * eps0 * qq)


for pair in [(20.0, 56.0), (56.0, 20.0), (164.0, 128.0)]:
    assert abs(golden_rule(frohlich, *pair) / lo_rate(*pair) - 1) < 1e-3

# ---------- time evolution of a photoexcited packet ----------
step, period_bins, rungs = 1.0, 36, 20
E = (np.arange(period_bins * rungs) + 0.5) * step
A = np.zeros((len(E), len(E)))
for i in range(len(E) - period_bins):
    j = i + period_bins
    A[j, i] += N * lo_rate(E[i], E[j])
    A[i, j] += (N + 1) * lo_rate(E[j], E[i])
out_rate = A.sum(axis=0)
A -= np.diag(out_rate)

maxwell = np.sqrt(E) * np.exp(-E / kT)
maxwell /= maxwell.sum()


def residual(g):
    p = maxwell * g
    return np.max(np.abs(A @ p)) / np.max(out_rate * p)


right_period = residual(1 + 0.8 * np.cos(2 * np.pi * E / hw))
wrong_period = residual(1 + 0.8 * np.cos(2 * np.pi * E / 30.0))
assert right_period < 1e-11 and wrong_period > 1e-2

E_start, sigma = 164.0, 5.0
p0 = np.exp(-(E - E_start)**2 / (2 * sigma**2))
p0 /= p0.sum()


def fold(p):
    return p.reshape(rungs, period_bins).sum(axis=0)


g_offset = fold(p0) / fold(maxwell)
predicted = maxwell * np.tile(g_offset, rungs)

dt_ps = 0.05
propagator = expm(A * dt_ps * 1e-12)
history = [p0]
for _ in range(600):
    history.append(propagator @ history[-1])
history = np.array(history)
p_end = history[-1]
distance = 0.5 * np.abs(history - predicted).sum(axis=1)
mean_E = history @ E
assert distance[-1] < 1e-6
assert np.max(np.abs(fold(p_end) - fold(p0))) < 1e-10
settle_ps = np.argmax(distance < 0.01) * dt_ps
assert settle_ps > 0
to_maxwell = 0.5 * np.abs(p_end - maxwell).sum()
assert to_maxwell > 0.1
assert abs(maxwell @ E / (1.5 * kT) - 1) < 0.01
ladder_mean = fold(maxwell * E) / fold(maxwell)

f_end = p_end / np.sqrt(E)
T_ladder = hw * meV / (sc.k * np.log(f_end[20] / f_end[56]))
inversion = f_end[20] / f_end[10]
assert abs(T_ladder / T - 1) < 1e-4 and inversion > 1

# ---------- effects left out, sized for the same numbers ----------
density_cm3 = 1e12
n = density_cm3 * 1e6
harmonic = (2 * np.pi / (hw * meV))**2
E_mean = p_end @ E
gamma_mean = p_end @ out_rate
v = np.sqrt(2 * E * meV / m)
v_mean = p_end @ v

# acoustic phonons: equipartition, energy exchanged per event hbar*vs*q
Xi_eV, rho, vs = 7.0, 5300.0, 5200.0
ac_M2 = (Xi_eV * e)**2 * sc.k * T / (rho * vs**2)
ac_rate = ac_M2 * m * wave_number(E) / (np.pi * hbar**3)
ac_check = golden_rule(lambda qq: ac_M2 + 0 * qq, 40.0, 40.0)
ac_formula = np.interp(40.0, E, ac_rate)
assert abs(ac_check / ac_formula - 1) < 1e-3
cosines, weights = np.polynomial.legendre.leggauss(8)
mean_q2_over_k2 = np.sum(weights * (2 - 2 * cosines)) / 2
ac_diffusion = 0.5 * ac_rate * (hbar * vs * wave_number(E))**2 * mean_q2_over_k2
ac_ps = 1e12 / (harmonic * (p_end @ ac_diffusion))

# electron-electron: sum of small Coulomb impulses 2e^2/(4 pi eps b v)
impulse = quad(lambda x: (1 + x * x)**-1.5, -np.inf, np.inf)[0]
assert abs(impulse - 2) < 1e-8
eps = eps_static * eps0
debye = np.sqrt(eps * sc.k * T / (n * e**2))
coulomb_log = np.log(2 * wave_number(E_mean) * debye)
ee_diffusion = n * e**4 * v_mean * coulomb_log / (12 * np.pi * eps**2)
ee_ps = 1e12 / (harmonic * ee_diffusion)

# optical-phonon dispersion: rough drop of 6 meV to the zone boundary
drop, lattice_nm = 6.0, 0.565
q_large = wave_number(56.0) + wave_number(20.0)
q_edge = 2 * np.pi / (lattice_nm * 1e-9)
lo_shift = drop * np.sin(np.pi * q_large / (2 * q_edge))**2
disp_ps = 1e12 / (harmonic * 0.5 * gamma_mean * (lo_shift * meV)**2)
assert min(ac_ps, ee_ps, disp_ps) > 5 * settle_ps

broadening = hbar * gamma_mean / meV
field = np.sqrt(3 * gamma_mean / (settle_ps * 1e-12)) / np.sqrt(harmonic)
field_V_cm = field / (e * v_mean) / 100
states = 2 * m * wave_number(E) / (2 * np.pi**2 * hbar**2) * step * meV
max_occupation = np.max(n * history / states)
alpha = 0.6e-3
dos_np = np.sqrt(E * (1 + alpha * E)) * (1 + 2 * alpha * E)
weight_np = dos_np * np.exp(-E / kT)
mean_np = np.sum(weight_np * np.tile(fold(p0) / fold(weight_np), rungs) * E)
k_hi, k_lo = wave_number(E_start), wave_number(E_start - hw)
modes = ((k_hi + k_lo)**3 - (k_hi - k_lo)**3) / (6 * np.pi**2)
extra_phonons = n * (E_start - E_mean) / hw / modes
valley_gap = 290.0
upper_access = np.max(history[:, E > valley_gap].sum(axis=1))

print(f"temperature: {T:.0f} K; kT: {kT:.2f} meV")
print(f"phonon energy: {hw:.0f} meV; occupation N: {N:.4f}")
print(f"mass: {mass_ratio} m_e; eps_inf: {eps_inf}; eps_static: {eps_static}")
print(f"k-space model: {len(Ek)} states, 4 ladders")
print(f"stationary states, one phonon 36 meV: {kernel.shape[1]}")
print(f"stationary states, phonons 36 and 18 meV: {null_18}")
print(f"stationary states, phonons 36 and 27 meV: {null_27}")
print(f"dF/dt evolved / formula: {slope / slope_formula:.7f}")
print(f"Pauli-blocked family, relative residual: {blocked_residual:.1e}")
print(f"unblocked form with blocking on, residual: {unblocked_residual:.3f}")
print(f"residual, g of period 36 meV: {right_period:.1e}")
print(f"residual, g of period 30 meV: {wrong_period:.3f}")
print(f"absorption rate at 20 meV: {N * lo_rate(20., 56.) / 1e12:.2f} /ps")
print(f"emission rate at 56 meV: {(N + 1) * lo_rate(56., 20.) / 1e12:.2f} /ps")
print(f"packet centre: {E_start:.0f} meV; standard deviation: {sigma:.0f} meV")
for t in (0.0, 0.5, 1.0, 2.0, 5.0, 30.0):
    print(f"mean energy at {t:.1f} ps: {mean_E[round(t / dt_ps)]:.2f} meV")
print(f"mean energy at full equilibrium (grid): {maxwell @ E:.2f} meV")
print(f"lowest single-ladder mean energy: {ladder_mean.min():.2f} meV")
print(f"highest single-ladder mean energy: {ladder_mean.max():.2f} meV")
print(f"time to come within 1% of ladder state: {settle_ps:.2f} ps")
print(f"distance to ladder state at 30 ps: {distance[-1]:.1e}")
print(f"distance to full equilibrium at 30 ps: {to_maxwell:.3f}")
for b in (2, 11, 20, 29):
    print(f"g at offset {E[b]:.1f} meV (equilibrium = 1): {g_offset[b]:.4f}")
print(f"temperature from f at 20.5 and 56.5 meV: {T_ladder:.2f} K")
print(f"f(20.5 meV)/f(10.5 meV) at 30 ps: {inversion:.2f}")
print(f"electron density: {density_cm3:.0e} cm^-3")
print(f"acoustic inputs: {Xi_eV} eV, {rho:.0f} kg/m^3, {vs:.0f} m/s")
print(f"acoustic smearing time: {ac_ps:.0f} ps")
print(f"Coulomb logarithm: {coulomb_log:.1f}")
print(f"electron-electron smearing time, rough estimate: {ee_ps:.0f} ps")
print(f"LO dispersion inputs: drop {drop} meV, lattice {lattice_nm} nm")
print(f"LO energy shift at largest q, 56 to 20 meV: {lo_shift:.3f} meV")
print(f"LO dispersion smearing time if every collision had this shift: {disp_ps:.1e} ps")
print(f"mean LO collision rate at 30 ps: {gamma_mean / 1e12:.2f} /ps")
print(f"collision broadening hbar*rate, final state: {broadening:.2f} meV")
print(f"field that smears within settling time, rough estimate: {field_V_cm:.0f} V/cm")
print(f"largest occupation f during run: {max_occupation:.1e}")
print(f"nonparabolicity input: {alpha * 1e3:.1f} /eV")
print(f"final mean energy, nonparabolic band: {mean_np:.2f} meV")
print(f"extra phonons per active mode, average: {extra_phonons:.1e}")
print(f"upper-valley gap input: {valley_gap:.0f} meV")
print(f"largest fraction above upper-valley gap: {upper_access:.1e}")
print("done: every assertion held")
```

Output:

```
temperature: 300 K; kT: 25.85 meV
phonon energy: 36 meV; occupation N: 0.3306
mass: 0.067 m_e; eps_inf: 10.9; eps_static: 12.9
k-space model: 120 states, 4 ladders
stationary states, one phonon 36 meV: 4
stationary states, phonons 36 and 18 meV: 2
stationary states, phonons 36 and 27 meV: 1
dF/dt evolved / formula: 1.0000004
Pauli-blocked family, relative residual: 1.6e-15
unblocked form with blocking on, residual: 0.595
residual, g of period 36 meV: 7.5e-16
residual, g of period 30 meV: 0.415
absorption rate at 20 meV: 2.39 /ps
emission rate at 56 meV: 5.76 /ps
packet centre: 164 meV; standard deviation: 5 meV
mean energy at 0.0 ps: 164.00 meV
mean energy at 0.5 ps: 88.54 meV
mean energy at 1.0 ps: 56.20 meV
mean energy at 2.0 ps: 41.67 meV
mean energy at 5.0 ps: 39.60 meV
mean energy at 30.0 ps: 39.59 meV
mean energy at full equilibrium (grid): 38.76 meV
lowest single-ladder mean energy: 31.89 meV
highest single-ladder mean energy: 52.54 meV
time to come within 1% of ladder state: 2.25 ps
distance to ladder state at 30 ps: 7.5e-15
distance to full equilibrium at 30 ps: 0.445
g at offset 2.5 meV (equilibrium = 1): 0.0086
g at offset 11.5 meV (equilibrium = 1): 0.5797
g at offset 20.5 meV (equilibrium = 1): 2.8284
g at offset 29.5 meV (equilibrium = 1): 0.5760
temperature from f at 20.5 and 56.5 meV: 300.00 K
f(20.5 meV)/f(10.5 meV) at 30 ps: 4.79
electron density: 1e+12 cm^-3
acoustic inputs: 7.0 eV, 5300 kg/m^3, 5200 m/s
acoustic smearing time: 212 ps
Coulomb logarithm: 7.7
electron-electron smearing time, rough estimate: 190 ps
LO dispersion inputs: drop 6.0 meV, lattice 0.565 nm
LO energy shift at largest q, 56 to 20 meV: 0.030 meV
LO dispersion smearing time if every collision had this shift: 1.6e+04 ps
mean LO collision rate at 30 ps: 4.57 /ps
collision broadening hbar*rate, final state: 3.01 meV
field that smears within settling time, rough estimate: 330 V/cm
largest occupation f during run: 3.0e-06
nonparabolicity input: 0.6 /eV
final mean energy, nonparabolic band: 40.92 meV
extra phonons per active mode, average: 2.0e-07
upper-valley gap input: 290 meV
largest fraction above upper-valley gap: 1.0e-03
done: every assertion held
```
